# The boundary setting in island labelling: periodic cells and union-find: a program that tests the result

```python
"""Islands on a periodic square lattice by union-find.

Result under test: joining all interior AND seam bonds, then resolving roots,
gives the connected components on the torus. Their number is
(occupied sites) - (successful joins). An island occupying w columns and h rows,
both fewer than the cell has, is left whole by open boundaries for a fraction
(1-(w-1)/ncol)*(1-(h-1)/nrow) of all cell origins.
The example grows islands by kinetic Monte Carlo in a rough PbTe(001) regime.
"""
import math
import random
import numpy as np
from scipy import constants, ndimage
from scipy.sparse import csr_matrix
from scipy.sparse.csgraph import connected_components


def find(parent, i):
    while parent[i] != i:
        parent[i] = parent[parent[i]]      # path halving
        i = parent[i]
    return i


def join(parent, size, i, j):
    """Unite two trees; return 1 if they were different, else 0."""
    i, j = find(parent, i), find(parent, j)
    if i == j:
        return 0
    if size[i] < size[j]:
        i, j = j, i
    parent[j] = i
    size[i] += size[j]
    return 1


def depth(parent, i):
    steps = 0
    while parent[i] != i:
        i = parent[i]
        steps += 1
    return steps


def label_islands(occ, periodic=True, seam_first=False):
    """Return root labels (-1 on empty sites) and bookkeeping."""
    nrow, ncol = occ.shape
    full = occ.ravel().tolist()
    parent, size = list(range(nrow * ncol)), [1] * (nrow * ncol)
    inner = [(r * ncol + c, r * ncol + c + 1)
             for r in range(nrow) for c in range(ncol - 1)]
    inner += [(r * ncol + c, (r + 1) * ncol + c)
              for r in range(nrow - 1) for c in range(ncol)]
    seam = [(r * ncol + ncol - 1, r * ncol) for r in range(nrow)]
    seam += [((nrow - 1) * ncol + c, c) for c in range(ncol)]
    groups = [("inner", inner)]
    if periodic:
        groups.append(("seam", seam))
    if seam_first:
        groups.reverse()
    info = {"inner": 0, "seam": 0}
    for name, bonds in groups:
        for i, j in bonds:
            if full[i] and full[j]:
                info[name] += join(parent, size, i, j)
    info["seam_pairs"] = sum(1 for i, j in seam if full[i] and full[j])
    info["parent"] = parent.copy()         # before roots are resolved
    info["raw"] = len({parent[i] for i in range(len(full)) if full[i]})
    labels = [find(parent, i) if full[i] else -1 for i in range(len(full))]
    return np.array(labels).reshape(occ.shape), info


def torus_reference(occ):
    """Components from the definition: minimum-image distance equal to one."""
    sites = np.argwhere(occ)
    gap = np.abs(sites[:, None, :] - sites[None, :, :])
    gap = np.minimum(gap, np.array(occ.shape) - gap)
    return connected_components(csr_matrix(gap.sum(axis=2) == 1),
                                directed=False)


def same_partition(a, b):
    a, b = np.asarray(a).tolist(), np.asarray(b).tolist()
    return len(set(zip(a, b))) == len(set(a)) == len(set(b))


def island_table(labels):
    """Columns: size, occupied rows, occupied columns of every island."""
    table = []
    for root in np.unique(labels[labels >= 0]):
        r, c = np.nonzero(labels == root)
        table.append((len(r), len(set(r.tolist())), len(set(c.tolist()))))
    return np.array(table)


def pieces_over_origins(mask):
    """Number of open-boundary pieces for every choice of cell origin."""
    return np.array([ndimage.label(np.roll(mask, (a, b), (0, 1)))[1]
                     for a in range(mask.shape[0])
                     for b in range(mask.shape[1])])


# ---- exhaustive test on tiny cells, including a cell two sites high ----
n_exhaustive = 0
for shape in ((3, 3), (2, 5)):
    n_sites = shape[0] * shape[1]
    for code in range(1, 2 ** n_sites):
        occ = np.array([(code >> k) & 1 for k in range(n_sites)],
                       dtype=bool).reshape(shape)
        labels, info = label_islands(occ)
        count, reference = torus_reference(occ)
        assert same_partition(labels[occ], reference)
        assert count == occ.sum() - info["inner"] - info["seam"]
        n_exhaustive += 1

# ---- random larger cells: partition, order, open labels, depth, shifts ----
rng = np.random.default_rng(7)
stale_overcounts = loop_pairs = n_random = 0
for density in (0.1, 0.3, 0.5, 0.6, 0.7):
    for repeat in range(5):
        occ = rng.random((12, 17)) < density
        labels, info = label_islands(occ)
        count, reference = torus_reference(occ)
        assert same_partition(labels[occ], reference)
        other, _ = label_islands(occ, seam_first=True)
        assert same_partition(labels[occ], other[occ])
        open_labels, _ = label_islands(occ, periodic=False)
        image, open_count = ndimage.label(occ)
        assert same_partition(open_labels[occ], image[occ])
        assert open_count - info["seam"] == count
        shifted, _ = label_islands(np.roll(occ, (5, 8), (0, 1)))
        back = np.roll(shifted, (-5, -8), (0, 1))
        assert same_partition(labels[occ], back[occ])
        tree_size = np.bincount(labels[occ], minlength=occ.size)
        for site in np.flatnonzero(occ):
            members = tree_size[labels.flat[site]]
            assert 2 ** depth(info["parent"], site) <= members
        assert info["seam"] <= info["seam_pairs"]
        stale_overcounts += info["raw"] > count
        loop_pairs += info["seam_pairs"] > info["seam"]
        n_random += 1
assert stale_overcounts > 0 and loop_pairs > 0

# ---- the logarithmic depth bound is attained by merging equal trees ----
n_tree = 256
parent, size = list(range(n_tree)), [1] * n_tree
block = 1
while block < n_tree:
    roots = [i for i in range(n_tree) if parent[i] == i]
    for i, j in zip(roots[::2], roots[1::2]):
        join(parent, size, i, j)
    block *= 2
deepest = max(depth(parent, i) for i in range(n_tree))
assert deepest == round(math.log2(n_tree))

# ---- survival fraction of arbitrary islands, every origin enumerated ----
n_survival = 0
for density in (0.35, 0.45, 0.5):
    labels, _ = label_islands(rng.random((12, 15)) < density)
    for root in np.unique(labels[labels >= 0]):
        mask = labels == root
        h, w = mask.any(axis=1).sum(), mask.any(axis=0).sum()
        if mask.sum() < 3 or h >= 12 or w >= 15:
            continue
        whole = (pieces_over_origins(mask) == 1).sum()
        assert whole == (12 - h + 1) * (15 - w + 1)
        n_survival += 1
assert n_survival >= 10

# ---- mean number of pieces of filled rectangles ----
for h, w in ((1, 4), (3, 5), (6, 2), (7, 8)):
    mask = np.zeros((9, 11), dtype=bool)
    mask[:h, :w] = True
    mean_pieces = pieces_over_origins(mask).mean()
    assert abs(mean_pieces - (1 + (w - 1) / 11) * (1 + (h - 1) / 9)) < 1e-12

# ---- small map for hand work ----
small = np.array([[1, 0, 0, 1, 1],
                  [0, 0, 0, 0, 0],
                  [0, 1, 1, 0, 0],
                  [0, 0, 0, 0, 0],
                  [1, 0, 0, 0, 1]], dtype=bool)
small_labels, small_info = label_islands(small)
small_sizes = sorted(island_table(small_labels)[:, 0].tolist())
small_open = int(small.sum()) - small_info["inner"]
assert small_open == ndimage.label(small)[1]
assert len(small_sizes) == torus_reference(small)[0]

# ---- model parameters: rough PbTe values and round model choices ----
lattice_nm = 0.646          # rough cubic lattice constant
sublimation_ev = 2.3        # rough, per PbTe unit
bond_ev = 0.5               # model lateral bond
barrier_ev = 0.85           # model hopping barrier
attempt_hz = 1e13           # model attempt rate
temperature = 450.0         # K
flux = 0.05                 # units per site per second
coverage = 0.15
kt_ev = constants.k * temperature / constants.e
hop_hz = attempt_hz * math.exp(-barrier_ev / kt_ev)   # one direction
site_nm = lattice_nm / math.sqrt(2)
per_cm2 = 1.0 / (site_nm * 1e-7) ** 2


def grow(edge, seed):
    """Deposit, hop, and freeze on contact, on an edge x edge torus."""
    draw = random.Random(seed).random
    n_sites = edge * edge
    near = [(r * edge + (c + 1) % edge, r * edge + (c - 1) % edge,
             ((r + 1) % edge) * edge + c, ((r - 1) % edge) * edge + c)
            for r in range(edge) for c in range(edge)]
    occ, mobile = bytearray(n_sites), []
    target = round(coverage * n_sites)
    hop_weight = 4 * hop_hz / flux
    landed = arrivals = hops = 0
    while landed < target:
        if draw() * (n_sites + hop_weight * len(mobile)) < n_sites:
            site = int(draw() * n_sites)
            arrivals += 1
            if occ[site]:
                continue
            landed += 1
        else:
            k = int(draw() * len(mobile))
            old = mobile[k]
            mobile[k] = mobile[-1]
            mobile.pop()
            occ[old] = 0
            site = near[old][int(draw() * 4)]
            hops += 1
        occ[site] = 1
        a, b, c, d = near[site]
        if occ[a] or occ[b] or occ[c] or occ[d]:
            for q in (a, b, c, d):
                if occ[q] and q in mobile:
                    mobile.remove(q)
        else:
            mobile.append(site)
    grid = np.frombuffer(bytes(occ), dtype=np.uint8).reshape(edge, edge) > 0
    return grid, mobile, landed, arrivals, hops


def study(edge, runs, stride):
    """Average periodic and open size histograms over runs and origins."""
    length = edge * edge + 1
    periodic, opened = np.zeros(length), np.zeros(length)
    tables, counts = [], []
    totals = np.zeros(3)
    origins = [(a, b) for a in range(0, edge, stride)
               for b in range(0, edge, stride)]
    for run in range(runs):
        occ, mobile, landed, arrivals, hops = grow(edge, 1000 * edge + run)
        totals += (landed, arrivals, hops)
        table = island_table(label_islands(occ)[0])
        assert (table[:, 0] == 1).sum() == len(mobile)
        assert table[:, 1:].max() < edge       # no island winds round
        tables.append(table)
        counts.append((table[:, 0] >= 2).sum())
        periodic += np.bincount(table[:, 0], minlength=length) / runs
        for a, b in origins:
            image, _ = ndimage.label(np.roll(occ, (a, b), (0, 1)))
            sizes = np.bincount(image.ravel())[1:]
            opened += (np.bincount(sizes, minlength=length)
                       / (runs * len(origins)))
    counts = np.array(counts) / edge ** 2
    return {"edge": edge, "runs": runs, "per": periodic, "open": opened,
            "table": np.vstack(tables), "totals": totals,
            "density": counts.mean(),
            "error": counts.std(ddof=1) / math.sqrt(runs),
            "open_density": opened[2:].sum() / edge ** 2,
            "excess": (opened.sum() - periodic.sum()) / periodic[2:].sum()}


def mean_size(hist):
    return (np.arange(len(hist)) * hist)[2:].sum() / hist[2:].sum()


coarse = study(32, 40, 2)
fine = study(64, 14, 4)
for result in (coarse, fine):
    mass = np.arange(len(result["per"]))
    assert abs((mass * (result["per"] - result["open"])).sum()) < 1e-6
shift = coarse["density"] - fine["density"]
shift_error = math.hypot(coarse["error"], fine["error"])
assert abs(shift) < 4 * shift_error            # statistical agreement
excess_ratio = coarse["excess"] / fine["excess"]
assert 1.6 < excess_ratio < 2.5                # near 2 for a 1/L law
assert mean_size(fine["open"]) < mean_size(fine["per"])

edge = fine["edge"]
islands = fine["table"][fine["table"][:, 0] >= 2].astype(float)
s, h, w = islands.T
whole_fraction = np.mean((1 - (w - 1) / edge) * (1 - (h - 1) / edge))
compact_fraction = np.mean((1 - (np.sqrt(s) - 1) / edge) ** 2)
box_excess = np.mean((1 + (w - 1) / edge) * (1 + (h - 1) / edge) - 1)
landed, arrivals, hops = fine["totals"]
run_time = arrivals / (fine["runs"] * edge ** 2 * flux)
walk_time = hops / (4 * hop_hz * landed)
desorb_hz = attempt_hz * math.exp(-(sublimation_ev - 2 * bond_ev) / kt_ev)
detach_hz = 3 * hop_hz * math.exp(-bond_ev / kt_ev)

print(f"exhaustive maps tested: {n_exhaustive}")
print(f"random maps tested: {n_random}")
print(f"maps where unresolved parents overcount: {stale_overcounts}")
print(f"maps with more seam pairs than seam joins: {loop_pairs}")
print(f"islands in survival test: {n_survival}")
print(f"deepest site, {n_tree} sites merged pairwise: {deepest} links")
print(f"5x5 map: occupied {small.sum()}, inner joins {small_info['inner']}")
print(f"5x5 map: open count {small_open}, "
      f"seam pairs {small_info['seam_pairs']}, "
      f"seam joins {small_info['seam']}")
print(f"5x5 map: periodic count {len(small_sizes)}, sizes {small_sizes}")
print(f"PbTe lattice constant (rough): {lattice_nm} nm")
print(f"surface cell side: {site_nm:.4f} nm")
print(f"temperature: {temperature:.0f} K, kT: {kt_ev:.5f} eV")
print(f"hopping barrier: {barrier_ev} eV, attempt rate: {attempt_hz:.0e} 1/s")
print(f"lateral bond: {bond_ev} eV, sublimation (rough): {sublimation_ev} eV")
print(f"hop rate per direction: {hop_hz:.4g} 1/s")
print(f"flux: {flux} ML/s, final coverage: {coverage} ML")
print(f"hop rate per direction / flux: {hop_hz / flux:.4g}")
for result in (coarse, fine):
    e = result["edge"]
    print(f"L={e}: runs {result['runs']}, cell edge {e * site_nm:.2f} nm")
    print(f"L={e}: periodic density {result['density']:.5f} "
          f"+- {result['error']:.5f} per site")
    print(f"L={e}: open density {result['open_density']:.5f} per site")
    print(f"L={e}: extra pieces per island {result['excess']:.4f}")
print(f"periodic density shift, L=32 minus L=64: {shift:.5f} "
      f"+- {shift_error:.5f} per site")
print(f"open density shift, L=32 minus L=64: "
      f"{coarse['open_density'] - fine['open_density']:.5f} per site")
print(f"ratio of extra pieces, L=32 to L=64: {excess_ratio:.3f}")
print(f"L=64 periodic density: {fine['density'] * per_cm2:.3e} cm^-2")
print(f"L=64 open density: {fine['open_density'] * per_cm2:.3e} cm^-2")
print(f"L=64 mean size: periodic {mean_size(fine['per']):.2f}, "
      f"open {mean_size(fine['open']):.2f} units")
print(f"L=64 monomers per cell: periodic {fine['per'][1]:.2f}, "
      f"open {fine['open'][1]:.2f}")
for low, high in ((2, 4), (5, 9), (10, 19), (20, 39), (40, edge ** 2)):
    print(f"L=64 islands per cell, size {low}-{high}: "
          f"periodic {fine['per'][low:high + 1].sum():.2f}, "
          f"open {fine['open'][low:high + 1].sum():.2f}")
print(f"L=64 mean extent: {w.mean():.2f} columns, {h.mean():.2f} rows; "
      f"largest {max(w.max(), h.max()):.0f}")
print(f"L=64 fraction of islands left whole: {whole_fraction:.4f}")
print(f"same if islands were compact squares: {compact_fraction:.4f}")
print(f"L=64 rectangle estimate of extra pieces: {box_excess:.4f} per island")
print(f"deposition time: {run_time:.3f} s")
print(f"mean walk before capture: {hops / landed:.1f} hops, "
      f"{walk_time * 1e3:.2f} ms")
print(f"neglected desorption before capture: {desorb_hz * walk_time:.2e}")
print(f"neglected detachments per singly bonded unit in the run, at most: "
      f"{detach_hz * run_time:.3f}")
print(f"arrivals on occupied sites, discarded: {1 - landed / arrivals:.4f}")
print("every check passed")
```

It prints:

```
exhaustive maps tested: 1534
random maps tested: 25
maps where unresolved parents overcount: 18
maps with more seam pairs than seam joins: 15
islands in survival test: 16
deepest site, 256 sites merged pairwise: 8 links
5x5 map: occupied 7, inner joins 2
5x5 map: open count 5, seam pairs 4, seam joins 3
5x5 map: periodic count 2, sizes [2, 5]
PbTe lattice constant (rough): 0.646 nm
surface cell side: 0.4568 nm
temperature: 450 K, kT: 0.03878 eV
hopping barrier: 0.85 eV, attempt rate: 1e+13 1/s
lateral bond: 0.5 eV, sublimation (rough): 2.3 eV
hop rate per direction: 3023 1/s
flux: 0.05 ML/s, final coverage: 0.15 ML
hop rate per direction / flux: 6.046e+04
L=32: runs 40, cell edge 14.62 nm
L=32: periodic density 0.00645 +- 0.00025 per site
L=32: open density 0.00917 per site
L=32: extra pieces per island 0.5943
L=64: runs 14, cell edge 29.23 nm
L=64: periodic density 0.00671 +- 0.00013 per site
L=64: open density 0.00808 per site
L=64: extra pieces per island 0.2875
periodic density shift, L=32 minus L=64: -0.00027 +- 0.00028 per site
open density shift, L=32 minus L=64: 0.00110 per site
ratio of extra pieces, L=32 to L=64: 2.067
L=64 periodic density: 3.218e+12 cm^-2
L=64 open density: 3.870e+12 cm^-2
L=64 mean size: periodic 22.29, open 18.46 units
L=64 monomers per cell: periodic 1.00, open 3.33
L=64 islands per cell, size 2-4: periodic 1.43, open 4.40
L=64 islands per cell, size 5-9: periodic 2.50, open 4.60
L=64 islands per cell, size 10-19: periodic 8.21, open 9.82
L=64 islands per cell, size 20-39: periodic 12.71, open 12.14
L=64 islands per cell, size 40-4096: periodic 2.64, open 2.11
L=64 mean extent: 7.57 columns, 7.28 rows; largest 19
L=64 fraction of islands left whole: 0.8107
same if islands were compact squares: 0.8933
L=64 rectangle estimate of extra pieces: 0.2124 per island
deposition time: 3.251 s
mean walk before capture: 85.1 hops, 7.04 ms
neglected desorption before capture: 1.94e-04
neglected detachments per singly bonded unit in the run, at most: 0.074
arrivals on occupied sites, discarded: 0.0777
every check passed
```
